# Linearised Electron-Phonon Collisions and Out-Scattering in a Degenerate Channel: test program

```python
"""
Linearised electron-phonon collisions with Fermi statistics.
Result under test: the coefficient of -delta f(k) in the collision term is
    sum K*(N + f_up)  +  sum K*(N + 1 - f_down)
N: phonon number; f_up, f_down: equilibrium occupations of final states one
phonon energy above / below; K: golden-rule rate per unit phonon factor.
Example: lowest subband of a 3 nm silicon channel with one intervalley phonon.
SI units inside; parameters are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

hbar, kB, q_e, m_e = const.hbar, const.k, const.e, const.m_e
meV = 1e-3 * q_e


def fermi(energy, mu, kT):
    return expit(-(energy - mu) / kT)


def bose(energy, kT):
    return 1 / np.expm1(energy / kT)


def collision(f, up, N):
    """Full nonlinear collision term; up[i, j] couples i to a higher j."""
    W = N * up + (N + 1) * up.T          # W[i, j] is the rate i -> j
    return (W.T @ f) * (1 - f) - f * (W @ (1 - f))


def numerical_jacobian(f, up, N, step=0.01):
    """Central differences; free of truncation error for a quadratic."""
    J = np.empty((f.size, f.size))
    for j in range(f.size):
        d = np.zeros(f.size)
        d[j] = step
        J[:, j] = (collision(f + d, up, N) - collision(f - d, up, N)) / (2 * step)
    return J


# ---- General test: random couplings, four energy levels, five states each
rng = np.random.default_rng(4)
level = np.repeat(np.arange(4), 5)
up = rng.random((20, 20)) * (level[None, :] == level[:, None] + 1)
x = 1.3                                   # phonon energy / kT
N_test = bose(x, 1.0)
f_eq = fermi(level * x, 1.7, 1.0)
assert np.max(abs(collision(f_eq, up, N_test))) < 1e-13
assert np.max(abs(collision(f_eq, up, 2 * N_test))) > 1e-2
J_num = numerical_jacobian(f_eq, up, N_test)
out_rate = up @ (N_test + f_eq) + up.T @ (N_test + 1 - f_eq)
J_formula = (up * (N_test + 1 - f_eq)[:, None]
             + up.T * (N_test + f_eq)[:, None] - np.diag(out_rate))
jac_error = np.max(abs(J_num - J_formula))
assert jac_error < 1e-11
# Out-scattering equals blocked departures divided by (1 - f)
departures = (N_test * up + (N_test + 1) * up.T) @ (1 - f_eq)
assert np.allclose(-np.diag(J_num), departures / (1 - f_eq), rtol=1e-10)
# Remainder beyond linear order is a product of two deviations
dev = 0.05 * rng.standard_normal(20)
remainder = collision(f_eq + dev, up, N_test) - J_num @ dev
assert np.allclose(remainder, dev * ((up.T - up) @ dev), atol=1e-12)
# Number conservation, symmetry and sign of the linear operator
assert np.max(abs(J_num.sum(axis=0))) < 1e-11
S = J_num * (f_eq * (1 - f_eq))[None, :]
assert np.allclose(S, S.T, atol=1e-11)
assert np.linalg.eigvalsh((S + S.T) / 2).max() < 1e-11

# ---- Silicon channel parameters
T = 300.0
kT = kB * T
m_t, m_l = 0.19 * m_e, 0.916 * m_e
width = 3e-9
n_sheet = 1e17                            # per m^2
hw = 62 * meV
D_opt = 11e10 * q_e                       # J/m
density = 2330.0
omega = hw / hbar
dos = m_t / (2 * np.pi * hbar**2)         # per spin and valley
form = 3 / (2 * width)
K = D_opt**2 * form * m_t / (2 * hbar**2 * density * omega)


def chemical_potential(thermal):
    return thermal * np.log(np.expm1(n_sheet / (4 * dos * thermal)))


mu = chemical_potential(kT)
N = bose(hw, kT)
E = (np.arange(4800) + 0.5) * hw / 400
dE = E[1] - E[0]
assert abs(4 * dos * fermi(E, mu, kT).sum() * dE / n_sheet - 1) < 1e-4

# Rebuild K from overlap integral over phonon q_z and a count of plane waves
z = (np.arange(400) + 0.5) * width / 400
prob = 2 / width * np.sin(np.pi * z / width)**2
qz = np.linspace(-80 / width, 80 / width, 2001)
overlap = np.exp(1j * np.outer(qz, z)) @ prob * (width / 400)
form_num = np.sum(abs(overlap)**2) * (qz[1] - qz[0]) / (2 * np.pi)
box = 1e-6
ks = 2 * np.pi / box * np.arange(-200, 201)
E_box = hbar**2 * (ks[:, None]**2 + ks[None, :]**2) / (2 * m_t)
dos_num = np.count_nonzero(E_box < 100 * meV) / (100 * meV * box**2)
K_num = (2 * np.pi / hbar * hbar * D_opt**2 / (2 * density * omega)
         * form_num * dos_num)
assert abs(K_num / K - 1) < 5e-3          # finite-box counting error


def phonon_factors(energy, chem, thermal):
    Nq = bose(hw, thermal)
    absorb = Nq + fermi(energy + hw, chem, thermal)
    emit = (Nq + 1 - fermi(energy - hw, chem, thermal)) * (energy > hw)
    return absorb, emit


def mobility(rate, chem=mu, thermal=kT):
    f = fermi(E, chem, thermal)
    return (q_e / m_t * np.sum(E / rate * f * (1 - f) / thermal)
            * dE * 4 * dos / n_sheet)


rate_opt = K * sum(phonon_factors(E, mu, kT))
mob = mobility(rate_opt)

# ---- Full linear system with in-scattering, from the nonlinear operator
rungs, n_ang, n_ladders = 12, 8, 24
theta = 2 * np.pi * (np.arange(n_ang) + 0.5) / n_ang
ladder_up = np.kron(np.eye(rungs, k=1), np.ones((n_ang, n_ang)) / n_ang)
velocity_sum = occupation_sum = 0.0
for s in range(n_ladders):
    E_lad = np.repeat((np.arange(rungs) + (s + 0.5) / n_ladders) * hw, n_ang)
    v_x = np.sqrt(2 * E_lad / m_t) * np.tile(np.cos(theta), rungs)
    f_lad = fermi(E_lad, mu, kT)
    drive = q_e * v_x * f_lad * (1 - f_lad) / kT      # unit field along x
    J = numerical_jacobian(f_lad, ladder_up, N)
    delta_f = np.linalg.lstsq(J, drive / K, rcond=1e-9)[0]
    velocity_sum += v_x @ delta_f
    occupation_sum += f_lad.sum()
mob_full = -velocity_sum / occupation_sum
assert abs(mob_full / mob - 1) < 3e-3     # coarse energy grid

# ---- Faulty choices for comparison
f_up, f_dn = fermi(E + hw, mu, kT), fermi(E - hw, mu, kT)
mob_bare = mobility(K * (N + (N + 1) * (E > hw)))
mob_blocked = mobility(K * (N * (1 - f_up) + (N + 1) * (1 - f_dn) * (E > hw)))

# ---- Sizes of neglected effects, for hard walls and parabolic bands
# An oxide barrier of about 3 eV instead of hard walls puts the other valleys
# only about 95 meV up, with 25-30 % as many electrons as the lowest subband;
# they are then not negligible.
D_ac, v_s = 9 * q_e, 9000.0
rate_ac = m_t * D_ac**2 * kT * form / (hbar**3 * density * v_s**2)
E1 = (hbar * np.pi / width)**2 / (2 * m_l)
gap_second = 3 * E1
gap_primed = E1 * (m_l / m_t - 1)
m_primed = np.sqrt(m_l * m_t)
D_f = 2e10 * q_e
rate_f = np.zeros_like(E)
for hw_f in (47 * meV, 59 * meV):
    K_f = 4 * D_f**2 * form * m_primed / (2 * hbar * density * hw_f)
    N_f = bose(hw_f, kT)
    rate_f += K_f * ((N_f + fermi(E + hw_f, mu, kT)) * (E + hw_f > gap_primed)
                     + (N_f + 1 - fermi(E - hw_f, mu, kT))
                     * (E - hw_f > gap_primed))
rough, corr = 0.2e-9, 1.5e-9
ang = 2 * np.pi * (np.arange(64) + 0.5) / 64
one_minus_cos = 1 - np.cos(ang)
q2 = 2 * (2 * m_t * E / hbar**2)[:, None] * one_minus_cos
average = np.mean(one_minus_cos * np.exp(-q2 * corr**2 / 4), axis=1)
shift = 2 * E1 / width * rough
rate_rough = m_t / hbar**3 * shift**2 * np.pi * corr**2 * average


def filled(gap):
    return kT * np.log1p(np.exp((mu - gap) / kT))


frac_second = filled(gap_second) / filled(0)
frac_primed = 2 * m_primed / m_t * filled(gap_primed) / filled(0)
bend = q_e**2 * n_sheet * width / (8 * 11.7 * const.epsilon_0)
n_z = 600
dz = width / (n_z + 1)
z_in = dz * np.arange(1, n_z + 1)
hop = hbar**2 / (2 * m_l * dz**2)
potential = bend * (1 - (2 * z_in / width - 1)**2)
levels, waves = eigh_tridiagonal((2 * hop + potential) / meV,
                                 -hop / meV * np.ones(n_z - 1),
                                 select='i', select_range=(0, 1))
form_bent = np.sum(waves[:, 0]**4) / dz
kT_hot = kB * 400
mu_hot = chemical_potential(kT_hot)
mob_hot = mobility(K * sum(phonon_factors(E, mu_hot, kT_hot)), mu_hot, kT_hot)
tau_mu = 1 / (K * sum(phonon_factors(mu, mu, kT)))
field_limit = kT / (q_e * np.sqrt(2 * mu / m_t) * tau_mu)
small = 5 * meV
elastic_dev = ((fermi(mu - small, mu, kT) - fermi(mu + small, mu, kT))
               / (2 * bose(small, kT) + 1))
assert elastic_dev < 0.02

# ---- Output
cm2 = 1e4
print(f"largest error of linear coefficients, random test: {jac_error:.1e}")
print(f"temperature: {T:.0f} K, kT: {kT/meV:.2f} meV")
print(f"channel width: {width*1e9:.1f} nm, sheet density: {n_sheet/1e4:.1e} cm^-2")
print(f"in-plane mass: {m_t/m_e:.3f} m_e, normal mass: {m_l/m_e:.3f} m_e")
print(f"phonon energy: {hw/meV:.1f} meV, coupling D: {D_opt/q_e/100:.2e} eV/cm")
print(f"mass density: {density/1000:.2f} g/cm^3")
print(f"form factor F: {form*1e-9:.4f} nm^-1, by overlap: {form_num*1e-9:.4f} nm^-1")
print(f"rate constant K: {K*1e-12:.3f} ps^-1, rebuilt: {K_num*1e-12:.3f} ps^-1")
print(f"phonon number N: {N:.4f}")
print(f"chemical potential above subband edge: {mu/meV:.2f} meV")
for energy in (20 * meV, mu, 100 * meV):
    a, b = phonon_factors(energy, mu, kT)
    print(f"E = {energy/meV:.2f} meV: f = {fermi(energy, mu, kT):.4f}, "
          f"f_up = {fermi(energy+hw, mu, kT):.4f}")
    if energy > hw:
        print(f"  f_down = {fermi(energy-hw, mu, kT):.4f}")
    else:
        print("  emission closed: final energy below subband edge")
    print(f"  absorption factor {a:.4f}, emission factor {b:.4f}")
    print(f"  out rate {K*(a+b)*1e-12:.3f} ps^-1, time {1e12/(K*(a+b)):.3f} ps")
print(f"mobility, this phonon only: {mob*cm2:.0f} cm2/Vs")
print(f"mobility, full linear system: {mob_full*cm2:.0f} cm2/Vs")
print(f"faulty, no Fermi factors: {mob_bare*cm2:.0f} cm2/Vs")
print(f"faulty, blocked departures only: {mob_blocked*cm2:.0f} cm2/Vs")
print("neglected effects:")
print(f"acoustic: D = {D_ac/q_e:.1f} eV, sound speed = {v_s/1000:.1f} km/s")
print(f"acoustic rate: {rate_ac*1e-12:.3f} ps^-1")
print(f"mobility with acoustic added: {mobility(rate_opt+rate_ac)*cm2:.0f} cm2/Vs")
print(f"other valleys: D = {D_f/q_e/100:.1e} eV/cm, phonons 47 and 59 meV")
print(f"mobility, main phonon + other valleys (hard walls): {mobility(rate_opt+rate_f)*cm2:.0f} cm2/Vs")
print(f"roughness: height {rough*1e9:.1f} nm, correlation {corr*1e9:.1f} nm")
print(f"mobility, main phonon + roughness: {mobility(rate_opt+rate_rough)*cm2:.0f} cm2/Vs")
mob_all = mobility(rate_opt + rate_ac + rate_f + rate_rough)
print(f"mobility with all of these: {mob_all*cm2:.0f} cm2/Vs")
print(f"second subband, flat well: {gap_second/meV:.1f} meV up, relative filling {100*frac_second:.1f} %")
print(f"other valleys, hard walls and parabolic bands: {gap_primed/meV:.1f} meV up, relative filling {100*frac_primed:.1f} %")
print(f"band bending at centre, charge spread evenly: {bend/meV:.1f} meV")
print(f"bent well, charge spread evenly: F changes by {100*(form_bent/form-1):.1f} %, "
      f"second subband at {levels[1]-levels[0]:.1f} meV")
print(f"nonparabolic mass rise from subband edge to mu (0.5 per eV): {100*2*0.5*mu/q_e:.1f} %")
print(f"mobility at 400 K, this phonon only: {mob_hot*cm2:.0f} cm2/Vs")
print(f"level broadening hbar/tau at 100 meV: "
      f"{hbar*K*sum(phonon_factors(100*meV, mu, kT))/meV:.2f} meV")
print(f"field where e*F*v*tau = kT at mu: {field_limit/1e5:.2f} kV/cm")
print(f"5 meV phonon: factor sum differs from 2N+1 by {100*elastic_dev:.2f} %")
print("success")
```

Printed output:

```
largest error of linear coefficients, random test: 1.7e-14
temperature: 300 K, kT: 25.85 meV
channel width: 3.0 nm, sheet density: 1.0e+13 cm^-2
in-plane mass: 0.190 m_e, normal mass: 0.916 m_e
phonon energy: 62.0 meV, coupling D: 1.10e+09 eV/cm
mass density: 2.33 g/cm^3
form factor F: 0.5000 nm^-1, by overlap: 0.5000 nm^-1
rate constant K: 5.506 ps^-1, rebuilt: 5.509 ps^-1
phonon number N: 0.1000
chemical potential above subband edge: 60.63 meV
E = 20.00 meV: f = 0.8280, f_up = 0.3044
  emission closed: final energy below subband edge
  absorption factor 0.4043, emission factor 0.0000
  out rate 2.226 ps^-1, time 0.449 ps
E = 60.63 meV: f = 0.5000, f_up = 0.0833
  emission closed: final energy below subband edge
  absorption factor 0.1833, emission factor 0.0000
  out rate 1.009 ps^-1, time 0.991 ps
E = 100.00 meV: f = 0.1790, f_up = 0.0194
  f_down = 0.7059
  absorption factor 0.1194, emission factor 0.3941
  out rate 2.827 ps^-1, time 0.354 ps
mobility, this phonon only: 4146 cm2/Vs
mobility, full linear system: 4145 cm2/Vs
faulty, no Fermi factors: 5212 cm2/Vs
faulty, blocked departures only: 8310 cm2/Vs
neglected effects:
acoustic: D = 9.0 eV, sound speed = 9.0 km/s
acoustic rate: 3.367 ps^-1
mobility with acoustic added: 1567 cm2/Vs
other valleys: D = 2.0e+08 eV/cm, phonons 47 and 59 meV
mobility, main phonon + other valleys (hard walls): 4100 cm2/Vs
roughness: height 0.2 nm, correlation 1.5 nm
mobility, main phonon + roughness: 3180 cm2/Vs
mobility with all of these: 1416 cm2/Vs
second subband, flat well: 136.8 meV up, relative filling 2.1 %
other valleys, hard walls and parabolic bands: 174.3 meV up, relative filling 2.2 %
band bending at centre, charge spread evenly: 58.0 meV
bent well, charge spread evenly: F changes by -3.2 %, second subband at 128.0 meV
nonparabolic mass rise from subband edge to mu (0.5 per eV): 6.1 %
mobility at 400 K, this phonon only: 2367 cm2/Vs
level broadening hbar/tau at 100 meV: 1.86 meV
field where e*F*v*tau = kT at mu: 0.78 kV/cm
5 meV phonon: factor sum differs from 2N+1 by 0.93 %
success
```
